# Simmons' Intermediate-Voltage Tunnelling Current from a Mean Barrier, part 2

Why does the tunnelling current through a thin insulator contain two exponentials? A film of thickness $s$ separates identical metals, the negative emitter and the positive collector, at zero temperature. Here $J$ is the magnitude of the current density, $e>0$ the elementary charge, $V$ the bias, $m$ the film's tunnelling mass and $\phi_0$ the zero-bias barrier, with $0\le eV\le\phi_0$. Energies $\varepsilon$ are measured from the emitter Fermi level; the collector's lies at $-eV$. The barrier $\phi(x)$ is a trapezoid, falling linearly from $\phi_0$ to $\phi_0-eV$. Image forces and traps are omitted.

For conserved transverse wave vector $\mathbf k$, the wave in the film decays at the rate $\kappa$:

$$\kappa^2=\frac{2m}{\hbar^2}\left[\phi(x)+w\right],\qquad w\equiv-\varepsilon+\frac{\hbar^2k^2}{2m}.$$

With the factor in front set to one, the crossing probability is

$$D(w)=\exp\left(-2\int_0^s\kappa\,dx\right)=\exp\left(-A\left\langle\sqrt{\phi+w}\right\rangle\right),\qquad A=\frac{2s\sqrt{2m}}{\hbar},$$

where the brackets average over the thickness. The supply integral is

$$J=\frac{4\pi me}{h^3}\int_0^\infty S(w)\,D(w)\,dw,\qquad S(w)=\min(w,eV).$$

Thus $S$ is a ramp, then a plateau. It is also the difference of two ramps, $w_+-(w-eV)_+$ (with $y_+=y$ for $y>0$, otherwise zero): the Fermi seas of emitter and collector.

The mean barrier $\bar\phi=\phi_0-eV/2$ replaces the true average of the root by $\sqrt{\bar\phi+w}$. Since the root is concave, this makes the current too small; the error in the exponent is largest at $w=0$. At $eV=\phi_0$ and $w=0$ the true average is $\tfrac23\sqrt{\phi_0}$. To leading order, with $P=\bar\phi+w$,

$$\left\langle\sqrt{\phi+w}\right\rangle\simeq\beta\sqrt P,\qquad \beta=1-\frac{(eV)^2}{96P^2}.$$

The mean-barrier current is

$$J=\frac{4\pi me}{h^3}\int_0^\infty\left[w_+-(w-eV)_+\right]e^{-A\sqrt{\bar\phi+w}}\,dw .$$

Its first ramp gives $I(\bar\phi)$, where

$$I(p)=\int_0^\infty w\,e^{-A\sqrt{p+w}}\,dw$$

$$I(p)=\frac{4p}{A^2}\,e^{-x}\left(1+\frac3x+\frac3{x^2}\right),\qquad x=A\sqrt p .$$

The example has $\phi_0=3$ eV, $s=3$ nm and $m=0.15\,m_0$, with $m_0$ the free-electron mass. The next question is what the second ramp gives.

**A.** It is the first one shifted. It starts at $w=eV$, so put $w'=w-eV$:

$$\int_{eV}^\infty(w-eV)\,e^{-A\sqrt{\bar\phi+w}}\,dw=\int_0^\infty w'\,e^{-A\sqrt{\bar\phi+eV+w'}}\,dw'=I(\bar\phi+eV).$$

The shift of the supply has become a shift of the barrier. The current is therefore $(4\pi me/h^3)\,[I(\bar\phi)-I(\bar\phi+eV)]$. For the common constant, $A^2=8ms^2/\hbar^2$ gives $4/A^2=\hbar^2/(2ms^2)$, and

$$J_0\equiv\frac{4\pi me}{h^3}\,\frac{\hbar^2}{2ms^2}=\frac{2\pi e}{h^3s^2}\,\frac{h^2}{4\pi^2}=\frac{e}{2\pi hs^2}.$$

With $F(p)=p\,e^{-x}(1+3/x+3/x^2)$ the full mean-barrier result is

$$J=J_0\left[F(\bar\phi)-F(\bar\phi+eV)\right].$$

If $x\gg1$ we may drop $3/x$ and $3/x^2$, which leaves Simmons' intermediate-voltage formula:

$$J\simeq\frac{e}{2\pi hs^2}\left[\bar\phi\,e^{-A\sqrt{\bar\phi}}-(\bar\phi+eV)\,e^{-A\sqrt{\bar\phi+eV}}\right].$$

In terms of the zero-bias barrier the two heights are $\phi_0-eV/2$ and $\phi_0+eV/2$.

**Q.** Now explain the second height. Bias lowers a barrier, yet you have one that rises.

**A.** Each sea sees the barrier from its own Fermi level. The collector's level lies $eV$ below the emitter's, so the same film stands higher above it by $eV$, on average $\bar\phi+eV$. Raising the bias lowers the mean barrier for the emitter and raises it for the collector. The two terms are equal at $V=0$, where the current vanishes, and they move apart as the bias grows.

**Q.** The mass has vanished from $J_0$. Is that suspicious?

**A.** A larger film mass places more of the metal's transverse states in a given range of $w$, which gives the factor $m$ in the supply. It also makes the transmission fall faster with $w$, so that a narrower range of $w$ contributes, and the integral scales as $1/A^2\propto1/m$. The two effects cancel in the prefactor. The mass remains in the exponent, where it matters far more.

**Q.** Let me see numbers.

**A.** Take $\phi_0=3$ eV, $m=0.15\,m_0$, $s=3$ nm and $V=1$ V. These are round values in the rough regime of a thin HfO$_2$ film between identical metals. Then $A=11.905\ \mathrm{eV}^{-1/2}$ and $J_0=6.851\times10^7$ A/cm$^2$ per eV of barrier.

For the emitter, $\bar\phi=3-0.5=2.5$ eV and $x_1=11.905\sqrt{2.5}=18.82$. For the collector, $\bar\phi+eV=3.5$ eV and $x_2=11.905\sqrt{3.5}=22.27$. The two terms of the leading formula are

$$6.851\times10^7\times2.5\times e^{-18.824}=1.145\ \mathrm{A/cm^2},$$

$$6.851\times10^7\times3.5\times e^{-22.273}=0.051\ \mathrm{A/cm^2}.$$

Their difference is 1.09 A/cm$^2$, or about $1.1\times10^4$ A/m$^2$. The collector term is 4.5% of the emitter term.

**Q.** You dropped $3/x$ with $x\approx19$. That is not a small fraction.

**A.** No. The bracket $1+3/x+3/x^2$ is 1.168 for the emitter and 1.141 for the collector. Restoring it gives

$$1.145\times1.168-0.051\times1.141\approx1.28\ \mathrm{A/cm^2}.$$

The leading formula is 14% below this full mean-barrier value. The defect shrinks slowly with thickness. At $s=30$ nm, with barrier, mass and bias held fixed, $x$ is 188 and the full result exceeds the leading one by 1.6%, which is $3/x$. The current there is far too small to matter; the case serves to show the approach to the limit.

**Q.** I would have guessed that the first exponential comes from the ramp of the supply function and the second from its plateau.

**A.** The numbers exclude that. Integrated with the mean barrier, the part with $w<eV$ contributes 1.109 A/cm$^2$ and the part with $w>eV$ contributes 0.169 A/cm$^2$. Both are positive, and their sum is 1.28 A/cm$^2$. The two exponential terms with their brackets are $+1.337$ and $-0.058$ A/cm$^2$. They have the same sum, but the division is different: one is by depth $w$, the other by the electrode from which the electrons start.

**Q.** At small bias you subtract two nearly equal numbers, each with an error of order $3/x$. Does the leading formula survive that?

**A.** It does, with a comparable error, and this can be worked out. For small $V$,

$$F\left(\phi_0-\tfrac{eV}{2}\right)-F\left(\phi_0+\tfrac{eV}{2}\right)\simeq-eV\,F'(\phi_0).$$

Since $p=x^2/A^2$, we can write $F=e^{-x}(x^2+3x+3)/A^2$. The derivative with respect to $x$ is

$$\frac{dF}{dx}=\frac{e^{-x}}{A^2}\left[(2x+3)-(x^2+3x+3)\right]=-\frac{e^{-x}}{A^2}\,x(x+1),$$

and $dx/dp=A/(2\sqrt p)=A^2/(2x)$. Their product is $F'=-\tfrac12(x+1)e^{-x}$, so

$$J\simeq J_0\,eV\,e^{-x}\,\frac{x+1}{2},\qquad x=A\sqrt{\phi_0}.$$

The leading formula has $p\,e^{-x}$ in place of $F$. Its derivative is $e^{-x}-p\,e^{-x}A/(2\sqrt p)=e^{-x}(1-x/2)$, so it gives $x/2-1$ where the full result has $(x+1)/2$. Both tend to $x/2$ for large $x$. In the example $x=20.62$, and the conductance per area is 0.82 S/cm$^2$ from the full form and 0.71 S/cm$^2$ from the leading one. The ratio is $(x-2)/(x+1)=0.86$.

**Q.** How far does the linear regime reach?

**A.** Expanding the roots to first order in $V$ gives $A\sqrt{\phi_0\mp eV/2}\simeq x\mp x\,eV/(4\phi_0)$. The two exponentials therefore move apart as $e^{\pm x\,eV/(4\phi_0)}$, and the linear law needs $eV\ll4\phi_0/x$. In the example $4\phi_0/x=12/20.62\approx0.6$ eV. At 0.1 V the collector term is still 73% of the emitter term, so the competition is strong. At 1 V the emitter dominates.

**Q.** Show me the whole range, together with the current for the true trapezoid.

**A.** All currents are in A/cm$^2$, with barrier, mass and thickness fixed. The emitter and collector columns are the two terms of the leading formula. "Full" is the mean-barrier result with its brackets. "Trapezoid" is the supply integral with the true average of the square root.

| $V$ (V) | emitter | collector | full | trapezoid |
|---|---|---|---|---|
| 0.1 | 0.266 | 0.195 | 0.08247 | 0.08249 |
| 0.5 | 0.502 | 0.106 | 0.461 | 0.463 |
| 1.0 | 1.14 | 0.051 | 1.28 | 1.31 |
| 2.0 | 6.68 | 0.013 | 7.93 | 9.04 |
| 3.0 | 47.8 | 0.003 | 58.3 | 96.3 |

The full mean-barrier current lies below the trapezoid current in every row, as concavity requires. It is 2% low at 1 V and 39% low at 3 V, where the barrier has become a triangle. At 3 V the exponent at $w=0$ is too large by $11.905\,(\sqrt{1.5}-\tfrac23\sqrt3)\approx0.83$, which alone would mean a factor of 2.3. The integrated current is off by a factor of 1.65. The difference arises because deeper electrons, which also contribute, suffer a smaller error.

**Q.** Could you repair this by keeping $\beta$?

**A.** At moderate bias, in part. Take $\beta$ at $w=0$ and treat it as a constant. Then $A$ becomes $\beta A$ throughout, and $J_0$, which carries $1/A^2$, becomes $J_0/\beta^2$. At 1 V,

$$\beta=1-\frac{1}{96\times2.5^2}=0.9983 .$$

The exponent $x_1$ falls by $18.82/600\approx0.03$. The full result then lies 1.1% above the trapezoid current, instead of 2.4% below it. It overshoots because the value of $\beta$ at $w=0$ is applied to deeper electrons too, which need a smaller correction.

**Q.** All this is at zero temperature. Devices run warm.

**A.** Replace the sharp Fermi edges by thermal ones and integrate again with the mean barrier at 1 V, including normal energies $-w$ up to 1 eV above the emitter Fermi level. The current rises by 1.4% at 300 K and by 2.5% at 400 K, relative to zero temperature. For this barrier and thickness, temperature is a minor matter within the model.

**Q.** Then which of your omissions are major?

**A.** I take them one at a time at 1 V, with everything else held fixed. The factors are not independent and should not simply be multiplied together.

The image force attracts the electron to both electrodes and lowers the barrier. With a rough optical permittivity of 4, chosen on the assumption that the ions do not follow the crossing electron, the lowering at mid-film is 0.083 eV. The current rises by a factor of 3.8 relative to the plain trapezoid. A uniform lowering of 0.083 eV would reduce $x_1$ by about $18.82\times0.083/(2\times2.5)=0.31$, a factor of only 1.4 in the exponential at the Fermi level and 1.3 in the current. The rest comes from the stronger lowering near the electrodes, where the classical image law is itself least reliable.

The matching of the waves at the interfaces was replaced by a factor of one. For free-electron metals with a band depth of 5 eV, solving the wave equation through the trapezoid at the emitter Fermi level and normal incidence gives a transmission 3.0 times the exponential factor. Summed over the energy window and the transverse wave vectors, the factor on the current is 2.6.

The tunnelling mass matters more. With $m=0.20\,m_0$ in place of $0.15\,m_0$ the current falls to 5.4% of its value.

The parabolic band is also questionable when the barrier is a large part of the gap. In a symmetric two-band model $\phi$ is replaced by $\phi(1-\phi/E_g)$ under the root. For a rough gap $E_g=5.7$ eV, the exponential factor at the emitter Fermi level and normal incidence grows about 120-fold. That figure is for one state, not for the current. With this gap the valence band lies only 2.7 eV below the Fermi level at zero bias, nearer than the conduction band, so deeper electrons are no longer suppressed. One eV below the emitter Fermi level the factor is about 5000, and the crossing probability is slightly larger than at the Fermi level. With $k^2$ added to $\kappa^2$ as before, the current at 1 V grows about 300-fold. In that model $D$ no longer depends on $w$ alone, and the picture of one dominant emitter exponential does not carry over. This applies if $0.15\,m_0$ is the mass at the band edge. A mass obtained by fitting tunnelling currents with a parabolic band has already absorbed part of the effect, and then the factor must not be applied again.

**Q.** So how does your 1 A/cm$^2$ compare with a real film?

**A.** It is the model's value for clean elastic tunnelling, and I would trust it to no better than two or three orders of magnitude, given the mass and the dispersion. The barrier, mass and thickness are plausible rough values for HfO$_2$ between metals. A gate stack on silicon can also have a thin oxide layer under the HfO$_2$ and a voltage drop in the silicon, and neither is present here. The field is 1 V over 3 nm, or 3.3 MV/cm, two thirds of a rough breakdown field of 5 MV/cm. On that estimate the last two rows of the table, at 6.7 and 10 MV/cm, lie beyond breakdown and show how the formula behaves, not how a usable film does.

Another assumption that a real film can break is the absence of traps. An electron that stops at a defect in mid-film has to cross half the thickness at a time, and, if each half is given the same mean barrier, the exponential factor for half the film is $e^{x_1/2}\approx1.2\times10^4$ times that for the whole. This is a ratio of crossing probabilities and not yet a ratio of currents, since the trap-assisted current also depends on how many traps there are and how readily they capture and release electrons. It does suggest that a sparse population of well-placed traps could outweigh the direct current, provided that they capture and release electrons quickly enough.

**Q.** And if I measured a current that fits the two-exponential formula well, would that prove direct tunnelling?

**A.** Not by itself. Above about 1 V in this example the collector term is below 5% of the emitter term, so a fit there tests one exponential with an adjustable barrier, mass and thickness. Two further signatures follow from the model. At a fixed bias large enough for the emitter term to dominate, about 1 to 2 V here, the current should fall with thickness nearly as $s^{-2}e^{-A\sqrt{\bar\phi}}$ with $A\propto s$, provided that $\bar\phi$ and $m$ do not change with $s$. Near $eV=\phi_0$ the error of the mean barrier, which grows with $s$, spoils this rule: at 3 V the trapezoid current goes more nearly as $s^{-1.5}$ times that exponential. In the linear regime the two seas compete, and the current falls nearly as $s^{-1}e^{-A\sqrt{\phi_0}}$ instead. The second signature is temperature: for the 3 nm film at 1 V the current should change by only a few per cent between low temperature and 400 K. This assumes that the barrier does not drift with temperature: lowering $\phi_0$ by only 0.05 eV raises the current by 19%, far more than the thermal spread does. If the current rises on heating by much more than such a drift can give, that points to a process outside this derivation. In a thicker film the test is less sharp, because there the thermal spread of the electrons raises the direct current more.

## Table of computed values

```
barrier phi0 = 3.00 eV, film mass = 0.15 m0
thickness s = 3.00 nm, bias V = 1.00 V
decay constant A = 11.9052 eV^-1/2
J0 = 6.8508e+07 A/cm2 per eV
emitter mean barrier = 2.500 eV, x1 = 18.824
collector mean barrier = 3.500 eV, x2 = 22.273
correction factor, emitter term = 1.1678
correction factor, collector term = 1.1407
Table, all currents in A/cm2:
V(V) emitter-term collector-term leading full trapezoid
0.1 2.6620e-01 1.9517e-01 7.1023e-02 8.2472e-02 8.2489e-02
0.5 5.0237e-01 1.0633e-01 3.9604e-01 4.6069e-01 4.6319e-01
1.0 1.1446e+00 5.0930e-02 1.0936e+00 1.2786e+00 1.3094e+00
2.0 6.6803e+00 1.2506e-02 6.6678e+00 7.9272e+00 9.0367e+00
3.0 4.7805e+01 3.3189e-03 4.7802e+01 5.8312e+01 9.6265e+01
collector/emitter term at 0.1 V = 0.7332
collector/emitter term at 1.0 V = 0.0445
leading/full at 1.0 V = 0.8554
full/trapezoid at 1.0 V = 0.9764
full/trapezoid at 3.0 V = 0.6057
beta at 1.0 V = 0.99833
full with beta / trapezoid = 1.0109
part from w < eV = 1.1093e+00 A/cm2
part from w > eV = 1.6933e-01 A/cm2
low-bias x = 20.620
low-bias conductance, full = 8.2086e-01 S/cm2
low-bias conductance, leading = 7.0696e-01 S/cm2
thick film 30 nm: full/leading = 1.01602, x = 188.24
Neglected effects, as factors on the current at the example bias:
temperature 300 K: 1.0137
temperature 400 K: 1.0245
image force (optical permittivity 4.0): 3.750
image lowering at mid-film = 0.0832 eV
wave matching (band depth 5.0 eV), Fermi level: 2.956
film mass 0.20 m0 instead: 0.0543
two-band dispersion (gap 5.7 eV), Fermi level: 117.1
half-film over full-film exponential (trap): 1.223e+04
field = 3.33 MV/cm, rough breakdown = 5.0 MV/cm
field/breakdown = 0.667
```
